\section*{Thermophoretic force on a sphere in the near-continuum regime}

\subsection*{Statement}

A sphere of radius $a$ and thermal conductivity $k_p$ is held fixed in a gas of viscosity $\mu$, density $\rho$, kinematic viscosity $\nu=\mu/\rho$ and thermal conductivity $k_g$. Far from the sphere the gas is at rest, its pressure is uniform, and its temperature is $T_0+Gz$, where $G\,\mathbf e_z=\nabla T$ and $T_0$ is the undisturbed temperature at the sphere's centre. With $\mathrm{Kn}=\lambda/a$, where $\lambda$ is the mean free path, the gas exerts on the sphere the force
\begin{equation}
F=-\frac{12\pi\mu\nu a\,C_s\,\bigl(k_g/k_p+C_t\,\mathrm{Kn}\bigr)}
{(1+3C_m\mathrm{Kn})\,(1+2k_g/k_p+2C_t\,\mathrm{Kn})}\;\frac{G}{T_0}
\label{eq:brock}
\end{equation}
along $\mathbf e_z$. This is the Epstein--Brock formula. For $C_s>0$ the force points towards the colder gas.

The positive coefficients $C_s$, $C_m$ and $C_t$ describe thermal creep, viscous slip and temperature jump. They are defined by the boundary conditions at $r=a$, written in spherical coordinates about the sphere's centre with $\theta$ measured from $\mathbf e_z$:
\begin{align}
T_g-T_p&=C_t\lambda\,\partial_rT_g, & k_g\,\partial_rT_g&=k_p\,\partial_rT_p, \label{eq:thermalbc}\\
u_r&=0, & u_\theta&=\frac{C_m\lambda}{\mu}\,\tau_{r\theta}+\frac{C_s\nu}{T_0}\,\frac1a\,\partial_\theta T_g, \label{eq:flowbc}
\end{align}
with the shear stress
\begin{equation}
\tau_{r\theta}=\mu\left[r\,\partial_r\!\left(\frac{u_\theta}{r}\right)+\frac1r\,\partial_\theta u_r\right].
\label{eq:shear}
\end{equation}
The subscripts $g$ and $p$ denote gas and particle.

The state is steady, and everything is taken to first order in $G$. The velocity $\mathbf u$ is itself of first order, so inertia, heat convection and the products of $\mathbf u$ or $\nabla T$ with property variations are of second order and drop out. With Fourier heat conduction, a Newtonian stress and no body force, the equations are
\begin{equation}
\nabla^2T_g=0,\qquad \nabla^2T_p=0,\qquad \nabla\cdot\mathbf u=0,\qquad \mu\nabla^2\mathbf u=\nabla p,
\label{eq:field}
\end{equation}
where $p$ is the departure from the uniform pressure. That uniform pressure exerts no net force on a closed surface.

\subsection*{Limits}

Two abbreviations are used below:
\begin{equation}
k=\frac{k_g}{k_p},\qquad s=k+C_t\,\mathrm{Kn}.
\end{equation}

\textbf{Continuum limit.} As $\mathrm{Kn}\to0$, $s\to k$ and
\begin{equation}
F\to F_E=-12\pi\mu\nu a\,C_s\,\frac{k_g}{k_p+2k_g}\,\frac{G}{T_0}.
\label{eq:epstein}
\end{equation}
With $C_s=3/4$ the prefactor becomes $9\pi$, which is Epstein's result.

\textbf{First correction.} Expansion of \eqref{eq:brock} at fixed $k>0$ gives
\begin{equation}
\frac{F}{F_E}=1+\left[\frac{C_t}{k(1+2k)}-3C_m\right]\mathrm{Kn}+O(\mathrm{Kn}^2).
\label{eq:slope}
\end{equation}
Temperature jump raises the force and viscous slip lowers it. The jump prevails at this order if $C_t>3C_mk(1+2k)$.

\textbf{Highly conducting particle.} As $k_p\to\infty$, $s\to C_t\mathrm{Kn}$. The continuum force \eqref{eq:epstein} then vanishes, while \eqref{eq:brock} stays finite for $\mathrm{Kn}>0$, because the jump lets the gas next to an isothermal sphere vary in temperature.

\subsection*{Example: an oxide particle above a heated wafer}

Consider a model oxide particle of radius 2000 nm in a deposition chamber. The hot wafer lies below it, and the gas around it is at 700 K and 10⁵ Pa with a temperature gradient of magnitude 400 K/cm. The gas is ideal with molecular mass $m=$ 28 amu. Its assumed viscosity is 3 × 10⁻⁵ Pa s and its assumed conductivity is 0.05 W/(m K). The particle has an assumed conductivity of 1.5 W/(m K) and an assumed density of 2000 kg/m$^3$. The assumed coefficients are $C_s=$ 1.1, $C_m=$ 1.1 and $C_t=$ 2.2. The mean free path and density follow from
\begin{equation}
\lambda=\frac{\mu}{p_0}\sqrt{\frac{\pi k_BT_0}{2m}},\qquad \rho=\frac{p_0m}{k_BT_0},
\end{equation}
where $p_0$ is the gas pressure and the first relation is the convention for $\lambda$.

The results are $\lambda=$ 171 nm, $\mathrm{Kn}=$ 0.0857 and $\nu=$ 0.624 cm$^2$/s. The conductivity ratio is $k=$ 0.0333, and the jump term $C_t\mathrm{Kn}=$ 0.189 exceeds it. Equation \eqref{eq:brock} gives a force of magnitude 1.06 × 10⁻¹² N. The continuum form \eqref{eq:epstein} gives 2.77 × 10⁻¹³ N, smaller by a factor of 3.83.

The gradient points down towards the wafer, so the force points up. With a gravitational acceleration of 9.81 m/s$^2$ the particle's weight is 6.57 × 10⁻¹³ N. In this model the thermophoretic force exceeds the weight and drives the particle away from the wafer.

\subsection*{First derivation: solving the fields}

\textbf{Temperature.} The solutions of Laplace's equation proportional to $\cos\theta$ are $r\cos\theta$ and $r^{-2}\cos\theta$. Regularity at the centre and the given far field leave
\begin{equation}
T_g=T_0+G\left(r+\frac{Ba^3}{r^2}\right)\cos\theta,\qquad T_p=T_0+GPr\cos\theta .
\label{eq:Tansatz}
\end{equation}
The conditions \eqref{eq:thermalbc} become
\begin{equation}
1+B-P=C_t\mathrm{Kn}\,(1-2B),\qquad k(1-2B)=P .
\end{equation}
Elimination of $P$ gives $1+B=s(1-2B)$, hence
\begin{equation}
B=\frac{s-1}{1+2s},\qquad 1+B=\frac{3s}{1+2s}.
\label{eq:B}
\end{equation}
The creep term in \eqref{eq:flowbc} is therefore
\begin{equation}
\frac{C_s\nu}{T_0a}\,\partial_\theta T_g\Big|_{r=a}=-U_c\sin\theta,\qquad
U_c=\frac{3s}{1+2s}\,\frac{C_s\nu G}{T_0}.
\label{eq:Uc}
\end{equation}
For $G>0$ its direction is from the cold pole to the hot pole.

\textbf{Flow.} The divergence of the momentum equation gives $\nabla^2p=0$, so a decaying pressure proportional to $\cos\theta$ is
\begin{equation}
p=\frac{\mu A\cos\theta}{r^2}.
\end{equation}
For a solenoidal field, $\mathbf r\cdot\nabla^2\mathbf u=\nabla^2(ru_r)$. Writing $ru_r=f(r)\cos\theta$, the radial momentum equation becomes
\begin{equation}
f''+\frac{2f'}{r}-\frac{2f}{r^2}=-\frac{2A}{r^2},
\end{equation}
whose solution with decaying velocity is $f=A+D/r^2$. The condition $u_r(a)=0$ gives $D=-Aa^2$. Continuity then fixes $u_\theta$:
\begin{equation}
u_r=A\left(\frac1r-\frac{a^2}{r^3}\right)\cos\theta,\qquad
u_\theta=-\frac A2\left(\frac1r+\frac{a^2}{r^3}\right)\sin\theta .
\label{eq:flow}
\end{equation}
Substitution shows that the $\theta$ component of the momentum equation also holds.

At the surface $u_\theta=-(A/a)\sin\theta$, and \eqref{eq:shear} gives $\tau_{r\theta}=(3\mu A/a^2)\sin\theta$. The slip condition becomes
\begin{equation}
-\frac Aa=3C_m\mathrm{Kn}\,\frac Aa-U_c,
\qquad\text{so}\qquad A=\frac{aU_c}{1+3C_m\mathrm{Kn}}.
\label{eq:A}
\end{equation}

\textbf{Force.} The normal stress at the surface is
\begin{equation}
\sigma_{rr}=-p+2\mu\,\partial_ru_r=\frac{3\mu A}{a^2}\cos\theta .
\end{equation}
Projection of the traction on $\mathbf e_z$ and integration over the sphere give
\begin{equation}
F=\int(\sigma_{rr}\cos\theta-\tau_{r\theta}\sin\theta)\,dS
=4\pi\mu A-8\pi\mu A=-4\pi\mu A .
\end{equation}
Insertion of \eqref{eq:A} and \eqref{eq:Uc} yields \eqref{eq:brock}.

\subsection*{Second derivation: reciprocal identities}

This route finds the force from surface integrals, without solving for the temperature or the flow. Let $S$ be the sphere's surface, $\mathbf n$ its normal pointing into the gas, and $\langle\cdot\rangle$ the average over $S$.

\textbf{Thermal moments.} With $\Theta=T-T_0$, define
\begin{equation}
M=3\langle\Theta_g\cos\theta\rangle,\qquad Q=3a\langle\partial_r\Theta_g\cos\theta\rangle,\qquad M_p=3\langle\Theta_p\cos\theta\rangle .
\end{equation}
Green's second identity outside $S$, applied to the decaying harmonic functions $\Theta_g-Gz$ and $r^{-2}\cos\theta$, gives
\begin{equation}
\bigl\langle\cos\theta\,(a\,\partial_r+2)(\Theta_g-Gz)\bigr\rangle=0,
\qquad\text{hence}\qquad Q+2M=3Ga .
\end{equation}
Inside $S$, the same identity applied to $\Theta_p$ and $z$ gives $3a\langle\partial_r\Theta_p\cos\theta\rangle=M_p$. Flux continuity turns this into $M_p=kQ$. The moment of the jump condition is $M-M_p=C_t\mathrm{Kn}\,Q$. Together these relations give $M=sQ$ and
\begin{equation}
M=\frac{3s}{1+2s}\,Ga .
\label{eq:M}
\end{equation}

\textbf{Reciprocal theorem.} Let $(\mathbf u,\sigma)$ and $(\hat{\mathbf u},\hat\sigma)$ be two Stokes flows of the same viscosity outside $S$. Then $\nabla\cdot(\hat\sigma\cdot\mathbf u-\sigma\cdot\hat{\mathbf u})=0$, since both contractions of stress with velocity gradient equal $2\mu$ times the contraction of the two strain rates. If the velocities decay at least as $1/r$ and the stresses as $1/r^2$, the distant surface contributes nothing, and
\begin{equation}
\int_S\mathbf u\cdot\hat\sigma\cdot\mathbf n\,dS=\int_S\hat{\mathbf u}\cdot\sigma\cdot\mathbf n\,dS .
\label{eq:recip}
\end{equation}
Let $\mathbf u$ be the thermophoretic flow, which is tangential on $S$, and put $W=\int_Su_z\,dS$. Split the force as $F=F_t+F_n$ into the contributions of tangential and normal traction.

\textbf{First test flow.} Take Stokes' flow around a no-slip sphere translating with unit velocity $\mathbf e_z$:
\begin{equation}
\hat u_r=\left(\frac{3a}{2r}-\frac{a^3}{2r^3}\right)\cos\theta,\quad
\hat u_\theta=-\left(\frac{3a}{4r}+\frac{a^3}{4r^3}\right)\sin\theta,\quad
\hat p=\frac{3\mu a\cos\theta}{2r^2}.
\end{equation}
On $S$ its velocity is $\mathbf e_z$ and its traction is the uniform vector $-(3\mu/2a)\mathbf e_z$. Equation \eqref{eq:recip} gives
\begin{equation}
F=-\frac{3\mu}{2a}\,W .
\label{eq:FW}
\end{equation}

\textbf{Second test flow.} Take $\hat{\mathbf u}=a^3\nabla(r^{-2}\cos\theta)$ with $\hat p=0$. It is a Stokes flow because its potential is harmonic. Its traction is $2\mu\,\partial_r\hat{\mathbf u}=-(6\mu/a)\hat{\mathbf u}$ on $S$, where $\hat{\mathbf u}=\mathbf e_z-3\cos\theta\,\mathbf n$. The tangential part of $\hat{\mathbf u}$ is that of $\mathbf e_z$, and its normal part is $-2$ times that of $\mathbf e_z$. Equation \eqref{eq:recip} therefore gives
\begin{equation}
-\frac{6\mu}{a}\,W=F_t-2F_n .
\end{equation}
By \eqref{eq:FW} the left side is $4F$. With $F_n=F-F_t$ this becomes $4F=3F_t-2F$, so
\begin{equation}
F_t=2F,\qquad F_n=-F .
\label{eq:split}
\end{equation}

\textbf{Closing the balance.} In vector form the slip condition equates $\mathbf u$ on $S$ to $C_m\lambda/\mu$ times the tangential traction plus $(C_s\nu/T_0)\nabla_sT_g$, where $\nabla_s$ is the surface gradient. Integration of its $z$ component gives
\begin{equation}
W=\frac{C_m\lambda}{\mu}F_t+W_c,\qquad
W_c=\frac{C_s\nu}{T_0}\int_S\mathbf e_z\cdot\nabla_sT_g\,dS .
\end{equation}
Since $\mathbf e_z\cdot\nabla_sT_g=-(\sin\theta/a)\,\partial_\theta T_g$, integration by parts in $\theta$ yields
\begin{equation}
\int_S\mathbf e_z\cdot\nabla_sT_g\,dS=\frac2a\int_S\Theta_g\cos\theta\,dS=\frac{8\pi a}{3}M .
\label{eq:parts}
\end{equation}
Equations \eqref{eq:FW} and \eqref{eq:split} now combine to
\begin{equation}
(1+3C_m\mathrm{Kn})F=-\frac{3\mu}{2a}W_c=-\frac{4\pi\mu\nu C_s}{T_0}M ,
\end{equation}
and \eqref{eq:M} gives \eqref{eq:brock} again.

\subsection*{What each route assumes}

\textbf{Both routes} use the field equations \eqref{eq:field}, the boundary conditions \eqref{eq:thermalbc} and \eqref{eq:flowbc}, a homogeneous sphere, uniform coefficients over its surface, and an unbounded gas at rest far away. These premises set the range of validity of \eqref{eq:brock}.

\textbf{The first route} also assumes the angular form of the solution: temperature disturbance, pressure and radial velocity proportional to $\cos\theta$. The fields it finds satisfy every equation and boundary condition, which justifies the form afterwards. It yields the temperature and velocity at every point.

\textbf{The second route} assumes no angular form. It requires that a solution exists, is smooth enough for the integral theorems, and decays as stated. Every such solution then has the force \eqref{eq:brock}. It also uses the two test flows, whose surface tractions are proportional to their surface velocities on a sphere. It yields the force and its split \eqref{eq:split}, but not the fields.